# Electron-hole attraction alone does not bind a biexciton in a dot: a program that tests the result

```python
"""Biexciton binding B = 2 E_X - E_XX in a quantum dot (B > 0 means bound).
Results under test:
  frozen orbitals:          B = 2 J_eh - J_ee - J_hh = -D <= 0,
  doubly occupied SCF:      -D[exciton orbitals] <= B <= 0,
  correlated ground states: B >= -D[correlated exciton densities].
D is the Coulomb self-interaction of (electron density - hole density).
J_ab are direct Coulomb energies. Model: parabolic in-plane confinement, frozen
Gaussian vertical density exp(-z^2/LZ^2), optional vertical e-h offset.
Energies in meV, lengths in nm, masses in free-electron masses.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.sparse.linalg import LinearOperator, eigsh
from scipy.special import erf, erfcx, kve

EPS_R = 12.9
LZ = 1.5
COUL = sc.e / (4 * np.pi * sc.epsilon_0 * EPS_R) * 1e12      # meV nm
HBAR2_M0 = sc.hbar**2 / sc.m_e / sc.e * 1e21                 # meV nm^2


def osc_length(mass, spacing):
    return np.sqrt(HBAR2_M0 / (mass * spacing))


def pair_transforms(length, orbitals, shells, qx, qy):
    """Fourier transforms of all orbital products, real and imaginary parts."""
    x = np.linspace(-9, 9, 241)
    phi = [np.pi**-0.25 * np.exp(-x**2 / 2)]
    phi.append(np.sqrt(2) * x * phi[0])
    for k in range(2, shells):
        phi.append(np.sqrt(2 / k) * x * phi[-1] - np.sqrt((k - 1) / k) * phi[-2])
    phi = np.array(phi[:shells])
    prod = (phi[:, None] * phi[None]).reshape(-1, x.size) * (x[1] - x[0])
    tx = (prod @ np.exp(1j * length * np.outer(x, qx))).reshape(shells, shells, -1)
    ty = (prod @ np.exp(1j * length * np.outer(x, qy))).reshape(shells, shells, -1)
    nx, ny = orbitals.T
    full = tx[nx[:, None], nx[None]] * ty[ny[:, None], ny[None]]
    full = full.reshape(len(nx)**2, -1)
    return np.hstack([full.real, full.imag])


def vertical_factor(q, offset):
    """Mean of exp(-q|z1-z2|) for two Gaussian layers a distance offset apart."""
    t = offset / LZ
    return 0.5 * np.exp(-t**2 / 2) * (erfcx((q * LZ - t) / np.sqrt(2))
                                      + erfcx((q * LZ + t) / np.sqrt(2)))


def build(dot, shells):
    """Level energies and Coulomb integrals (ab|cd) in the oscillator basis."""
    le, lh = osc_length(dot.me, dot.we), osc_length(dot.mh, dot.wh)
    orbitals = np.array([(i, s - i) for s in range(shells) for i in range(s + 1)])
    node, weight = np.polynomial.legendre.leggauss(80)
    qmax = 11 / min(le, lh)
    q, wq = (node + 1) * qmax / 2, weight * qmax / 2
    nth = 24
    theta = (np.arange(nth) + 0.5) * np.pi / nth
    qx = np.outer(q, np.cos(theta)).ravel()
    qy = np.outer(q, np.sin(theta)).ravel()
    fe = pair_transforms(le, orbitals, shells, qx, qy)
    fh = pair_transforms(lh, orbitals, shells, qx, qy)

    def weights(offset):
        w = np.repeat(COUL / nth * wq * vertical_factor(q, offset), nth)
        return np.concatenate([w, w])

    level = orbitals.sum(axis=1) + 1.0
    return SimpleNamespace(n=len(level), he=dot.we * level, hh=dot.wh * level,
                           vee=(fe * weights(0)) @ fe.T, vhh=(fh * weights(0)) @ fh.T,
                           veh=(fe * weights(dot.offset)) @ fh.T)


def two_body(v, n):
    """Matrix acting on a two-particle amplitude, from charge-cloud integrals."""
    return np.ascontiguousarray(
        v.reshape(n, n, n, n).transpose(0, 2, 1, 3).reshape(n * n, n * n))


def exciton(m, coupling=1.0):
    ham = np.diag((m.he[:, None] + m.hh[None]).ravel())
    ham = ham - coupling * two_body(m.veh, m.n)
    val, vec = eigh(ham, subset_by_index=[0, 0])
    return val[0], vec[:, 0].reshape(m.n, m.n)


def biexciton(m):
    """Lowest four-particle energy in the space symmetric in each like pair."""
    n = m.n
    gee, ghh, geh = (two_body(v, n) for v in (m.vee, m.vhh, m.veh))
    one = (m.he[:, None, None, None] + m.he[None, :, None, None]
           + m.hh[None, None, :, None] + m.hh[None, None, None, :])

    def apply(vec):
        c = vec.reshape(n, n, n, n)
        flat = c.reshape(n * n, n * n)
        rep = (gee @ flat + flat @ ghh).reshape(c.shape)
        att = geh @ c.transpose(0, 2, 1, 3).reshape(n * n, n * n)
        att = att.reshape(c.shape).transpose(0, 2, 1, 3)
        att = att + att.transpose(1, 0, 2, 3)
        att = att + att.transpose(0, 1, 3, 2)
        return (one * c + rep - att).ravel()

    start = np.zeros(n**4)
    start[0] = 1.0
    op = LinearOperator((n**4, n**4), matvec=apply, dtype=float)
    return eigsh(op, k=1, which="SA", v0=start, ncv=20, tol=1e-8,
                 return_eigenvectors=False)[0]


def dense_biexciton(m, coupling):
    """Explicit Hamiltonian of four distinguishable particles, all six pairs."""
    n, eye = m.n, np.eye(m.n)
    bra, ket = "abcd", "efgh"
    ham = np.zeros((n,) * 8)
    pairs = [(0, 1, m.vee), (2, 3, m.vhh)]
    pairs += [(i, j, -m.veh) for i in (0, 1) for j in (2, 3)]
    for i, j, v in pairs:
        r, s = [k for k in range(4) if k not in (i, j)]
        spec = (bra[i] + ket[i] + bra[j] + ket[j] + "," + bra[r] + ket[r]
                + "," + bra[s] + ket[s] + "->abcdefgh")
        ham += coupling * np.einsum(spec, v.reshape(n, n, n, n), eye, eye)
    ham = ham.reshape(n**4, n**4)
    one = np.add.outer(np.add.outer(m.he, m.he), np.add.outer(m.hh, m.hh))
    ham[np.diag_indices(n**4)] += one.ravel()
    return eigh(ham, eigvals_only=True, subset_by_index=[0, 0])[0], ham[0, 0]


def direct_energies(m, pe, ph):
    pe, ph = pe.ravel(), ph.ravel()
    return pe @ m.vee @ pe, ph @ m.vhh @ ph, pe @ m.veh @ ph


def residual_energy(m, pe, ph):
    jee, jhh, jeh = direct_energies(m, pe, ph)
    return jee + jhh - 2 * jeh


def product_energy(m, pe, ph, pairs):
    jee, jhh, jeh = direct_energies(m, pe, ph)
    one = np.diag(pe) @ m.he + np.diag(ph) @ m.hh
    return pairs * one + (pairs - 1) * (jee + jhh) - pairs**2 * jeh


def mean_field(m, pairs):
    """Self-consistent energy with one electron orbital and one hole orbital."""
    n = m.n
    pe = np.zeros((n, n))
    pe[0, 0] = 1.0
    ph = pe.copy()
    for _ in range(500):
        fe = (pairs - 1) * m.vee @ pe.ravel() - pairs * m.veh @ ph.ravel()
        fh = (pairs - 1) * m.vhh @ ph.ravel() - pairs * m.veh.T @ pe.ravel()
        ue = eigh(np.diag(m.he) + fe.reshape(n, n))[1][:, 0]
        uh = eigh(np.diag(m.hh) + fh.reshape(n, n))[1][:, 0]
        new_e, new_h = np.outer(ue, ue), np.outer(uh, uh)
        change = abs(new_e - pe).max() + abs(new_h - ph).max()
        pe, ph = (pe + new_e) / 2, (ph + new_h) / 2
        if change < 1e-10:
            break
    assert change < 1e-8, "mean field did not converge"
    return product_energy(m, new_e, new_h, pairs), new_e, new_h


def second_order(m):
    """Single-excitation and pair-excitation parts of second-order binding."""
    n = m.n
    vee, vhh, veh = (v.reshape(n, n, n, n) for v in (m.vee, m.vhh, m.veh))
    de, dh = m.he[1:] - m.he[0], m.hh[1:] - m.hh[0]

    def pair_sum(v, d1, d2):
        return np.sum(v[0, 1:, 0, 1:]**2 / (d1[:, None] + d2[None]))

    pair = (2 * pair_sum(veh, de, dh) + pair_sum(vee, de, de)
            + pair_sum(vhh, dh, dh))
    e_x, h_x = veh[0, 1:, 0, 0], veh[0, 0, 0, 1:]
    e_xx = vee[0, 1:, 0, 0] - 2 * e_x
    h_xx = vhh[0, 1:, 0, 0] - 2 * h_x
    single = 2 * np.sum((e_xx**2 - e_x**2) / de) + 2 * np.sum((h_xx**2 - h_x**2) / dh)
    return single, pair


def closed_direct(la, lb):
    a = np.sqrt((la**2 + lb**2) / 2)
    return COUL * np.sqrt(2 / np.pi) * np.arccos(LZ / a) / np.sqrt(a**2 - LZ**2)


def fourier_residual(le, lh, offset):
    """D from the three-dimensional Fourier integral of |density difference|^2."""
    node, weight = np.polynomial.legendre.leggauss(160)
    kmax = 12 / LZ
    k, wk = (node + 1) * kmax / 2, weight * kmax / 2
    # the angular integrand is even; a half range resolves it better
    mu, wmu = (node + 1) / 2, weight
    kz, kp2 = np.outer(k, mu), np.outer(k**2, 1 - mu**2)
    re = np.exp(-(kp2 * le**2 + kz**2 * LZ**2) / 4)
    rh = np.exp(-(kp2 * lh**2 + kz**2 * LZ**2) / 4)
    return COUL / np.pi * wk @ abs(re - rh * np.exp(1j * kz * offset))**2 @ wmu


def make_dot(me=0.067, we=40.0, mh=0.20, wh=20.0, offset=0.0):
    return SimpleNamespace(me=me, we=we, mh=mh, wh=wh, offset=offset)


dot = make_dot()
le, lh = osc_length(dot.me, dot.we), osc_length(dot.mh, dot.wh)
models = {s: build(dot, s) for s in (3, 4, 5, 6)}
unit = np.zeros((models[6].n,) * 2)
unit[0, 0] = 1.0

# Direct integrals and the frozen-orbital result
jee, jhh, jeh = direct_energies(models[6], unit, unit)
closed = [closed_direct(le, le), closed_direct(lh, lh), closed_direct(le, lh)]
assert np.allclose([jee, jhh, jeh], closed, rtol=1e-6)
small = models[3]
full_energy, frozen_xx = dense_biexciton(small, 1.0)
frozen_x = small.he[0] + small.hh[0] - jeh
frozen_b = 2 * frozen_x - frozen_xx
assert abs(frozen_b + fourier_residual(le, lh, 0.0)) < 1e-4
assert frozen_b < 0

# The iterative solver finds the ground state of the explicit Hamiltonian
assert abs(full_energy - biexciton(small)) < 1e-5

# Second-order formula against diagonalization at weak coupling of both signs
lam = 0.03
even_part = 0.0
for c in (lam, -lam):
    even_part += 2 * exciton(small, c)[0] - dense_biexciton(small, c)[0]
weak_b2 = even_part / (2 * lam**2)
formula_b2 = sum(second_order(small))
assert abs(weak_b2 - formula_b2) < 0.02 * abs(formula_b2)

# Exciton in a symmetric dot against the radial equation for relative motion
sym_dot = make_dot(mh=dot.me, wh=dot.we)
step = 0.02
r = (np.arange(2500) + 0.5) * step
mu_red = dot.me / 2
kin = HBAR2_M0 / (2 * mu_red * step**2)
pot = 0.5 * mu_red * dot.we**2 / HBAR2_M0 * r**2
pot -= COUL / (np.sqrt(2 * np.pi) * LZ) * kve(0, r**2 / (4 * LZ**2))
off = -kin * (r[:-1] + step / 2) / np.sqrt(r[:-1] * r[1:])
radial_x = dot.we + eigh_tridiagonal(2 * kin + pot, off, select="i",
                                     select_range=(0, 0), eigvals_only=True)[0]
sym = build(sym_dot, 5)
sym_x, _ = exciton(sym)
sym_x8, _ = exciton(build(sym_dot, 8))
assert -0.01 < sym_x8 - radial_x < sym_x - radial_x
assert sym_x8 - radial_x < 0.04 * closed_direct(le, le)

# Symmetric dot: no frozen or mean-field binding, but correlated binding
sym_unit = np.zeros((sym.n,) * 2)
sym_unit[0, 0] = 1.0
sym_frozen = -residual_energy(sym, sym_unit, sym_unit)
sym_mf_xx = mean_field(sym, 2)[0]
sym_mf = 2 * mean_field(sym, 1)[0] - sym_mf_xx
sym_mixed = 2 * product_energy(sym, sym_unit, sym_unit, 1) - sym_mf_xx
sym_corr = 2 * sym_x - biexciton(sym)
assert abs(sym_frozen) < 1e-8 and abs(sym_mf) < 1e-6
assert sym_mixed > 0.01 and sym_corr > 0.01


def analyse(m):
    """Mean-field and correlated binding, with the bounds they must obey."""
    ex, pe, ph = mean_field(m, 1)
    exx = mean_field(m, 2)[0]
    b_mf, d_mf = 2 * ex - exx, residual_energy(m, pe, ph)
    x, c = exciton(m)
    b_corr = 2 * x - biexciton(m)
    d_corr = residual_energy(m, c @ c.T, c.T @ c)
    assert -d_mf - 1e-7 <= b_mf <= 1e-7
    assert b_corr >= -d_corr - 1e-6
    return SimpleNamespace(x_mf=ex, xx_mf=exx, b_mf=b_mf, d_mf=d_mf, x=x,
                           b=b_corr, d=d_corr)


results = {s: analyse(m) for s, m in models.items()}
best = results[6]
mixed_b = 2 * frozen_x - best.xx_mf
assert best.b > 0 > best.b_mf

# Vertical electron-hole offset: residual charge against correlation
scan = []
for offset in (0.0, 1.0, 2.0, 3.0):
    m = models[5] if offset == 0 else build(make_dot(offset=offset), 5)
    res = results[5] if offset == 0 else analyse(m)
    u = np.zeros((m.n, m.n))
    u[0, 0] = 1.0
    frozen = -residual_energy(m, u, u)
    assert abs(frozen + fourier_residual(le, lh, offset)) < 1e-3
    scan.append((offset, frozen, res.b_mf, res.b, -res.d))
assert all(b[1] < a[1] for a, b in zip(scan, scan[1:]))

# Unequal orbitals: two head-to-tail polarised excitons attract
sep, arm, ball = 20.0, 2.0, 3.0


def ball_energy(dist):
    return COUL * erf(dist / (np.sqrt(2) * ball)) / dist


cross = 2 * ball_energy(sep) - ball_energy(sep + arm) - ball_energy(sep - arm)
dipole_law = -2 * COUL * arm**2 / sep**3
assert cross < 0 and abs(cross / dipole_law - 1) < 0.05

# Sizes of neglected effects; the three material inputs are rough typical values
gap, kane, mhz = 1300.0, 25000.0, 0.35
wze, wzh = HBAR2_M0 / (dot.me * LZ**2), HBAR2_M0 / (mhz * LZ**2)
z = np.linspace(-6 * LZ, 6 * LZ, 601)
trans = np.sqrt(2) * z / LZ * np.exp(-z**2 / LZ**2) / (np.sqrt(np.pi) * LZ)
trans = trans * (z[1] - z[0])


def vertical_element(la, lb):
    a = np.sqrt((la**2 + lb**2) / 2)
    gap_z = abs(z[:, None] - z[None])
    kernel = COUL * np.sqrt(np.pi / 2) / a * erfcx(gap_z / (np.sqrt(2) * a))
    return trans @ kernel @ trans


vertical_b = (2 * vertical_element(le, lh)**2 / (wze + wzh)
              + vertical_element(le, le)**2 / (2 * wze)
              + vertical_element(lh, lh)**2 / (2 * wzh))
a_eh = np.sqrt((le**2 + lh**2) / 2)
dipole2 = HBAR2_M0 * kane / (2 * gap**2) / 2
exchange = COUL * dipole2 / a_eh**3
mass_factor = 1 + (wze / 2 + dot.we) / gap
heavy = analyse(build(make_dot(me=dot.me * mass_factor), 5))
single2, pair2 = second_order(models[6])

print(f"relative permittivity {EPS_R}; Coulomb constant K = {COUL:.2f} meV nm")
print(f"in-plane masses: electron {dot.me}, hole {dot.mh} (free-electron masses)")
print(f"level spacings: electron {dot.we:.1f} meV, hole {dot.wh:.1f} meV")
print(f"in-plane lengths: l_e = {le:.3f} nm, l_h = {lh:.3f} nm")
print(f"vertical length LZ = {LZ} nm")
print(f"J_ee = {jee:.3f} meV, J_hh = {jhh:.3f} meV, J_eh = {jeh:.3f} meV")
print(f"frozen E_X = {frozen_x:.3f} meV, frozen E_XX = {frozen_xx:.3f} meV")
print(f"frozen XX total Coulomb energy = {jee + jhh - 4 * jeh:.3f} meV")
print(f"frozen binding B = {frozen_b:.3f} meV")
print(f"SCF (6 shells): E_X = {best.x_mf:.3f} meV, E_XX = {best.xx_mf:.3f} meV")
print(f"SCF binding = {best.b_mf:.4f} meV; its lower bound = {-best.d_mf:.4f} meV")
print(f"inconsistent: frozen X with relaxed XX gives {mixed_b:.3f} meV")
for s, res in results.items():
    print(f"correlated, {s} shells: E_X = {res.x:.3f} meV, B = {res.b:.3f} meV")
print(f"correlated lower bound on B (6 shells) = {-best.d:.4f} meV")
print(f"correlated minus SCF binding (6 shells) = {best.b - best.b_mf:.3f} meV")
print(f"second order, 6 shells: singles {single2:.3f} meV, pairs {pair2:.3f} meV")
print(f"weak-coupling B2 (3 shells): diagonalization {weak_b2:.4f} meV")
print(f"weak-coupling B2 (3 shells): formula {formula_b2:.4f} meV")
print("symmetric dot (hole = electron parameters), 5 shells:")
print(f"  |frozen B| below 1e-8 meV, |SCF B| below 1e-6 meV: "
      f"{abs(sym_frozen) < 1e-8 and abs(sym_mf) < 1e-6}")
print(f"  inconsistent B = {sym_mixed:.3f} meV, correlated B = {sym_corr:.3f} meV")
print(f"  exciton: radial equation {radial_x:.3f} meV")
print(f"  exciton: 5 shells {sym_x:.3f} meV, 8 shells {sym_x8:.3f} meV")
print("vertical offset scan, 5 shells (binding in meV):")
for offset, fb, mb, cb, lb in scan:
    print(f"  {offset:.1f} nm: frozen {fb:.3f}, SCF {mb:.3f}, "
          f"correlated {cb:.3f}, lower bound {lb:.3f}")
print(f"head-to-tail excitons: distance {sep} nm, dipole arm {arm} nm, ball {ball} nm")
print(f"  cross energy {cross:.4f} meV, dipole law {dipole_law:.4f} meV")
print(f"rough inputs: gap {gap:.0f} meV, Kane energy {kane:.0f} meV, "
      f"vertical hole mass {mhz}")
print(f"vertical spacings: electron {wze:.0f} meV, hole {wzh:.0f} meV")
print(f"vertical pair excitation with in-plane orbitals unexcited, a small part of the neglected vertical effect: about {vertical_b:.3f} meV in B")
print(f"neglected electron-hole exchange, for uncorrelated orbitals: about {exchange:.2f} meV")
print(f"nonparabolic mass factor {mass_factor:.2f}: B (5 shells) "
      f"{results[5].b:.3f} -> {heavy.b:.3f} meV")
print(f"thermal energy: {sc.k * 10 / sc.e * 1e3:.2f} meV at 10 K, "
      f"{sc.k * 300 / sc.e * 1e3:.1f} meV at 300 K")
print(f"top basis level above ground: electron {5 * dot.we:.0f} meV, "
      f"hole {5 * dot.wh:.0f} meV")
print("done: every assertion held")
```

Running it gives:

```
relative permittivity 12.9; Coulomb constant K = 111.63 meV nm
in-plane masses: electron 0.067, hole 0.2 (free-electron masses)
level spacings: electron 40.0 meV, hole 20.0 meV
in-plane lengths: l_e = 5.332 nm, l_h = 4.365 nm
vertical length LZ = 1.5 nm
J_ee = 22.378 meV, J_hh = 26.509 meV, J_eh = 24.166 meV
frozen E_X = 35.834 meV, frozen E_XX = 72.223 meV
frozen XX total Coulomb energy = -47.777 meV
frozen binding B = -0.555 meV
SCF (6 shells): E_X = 34.849 meV, E_XX = 70.282 meV
SCF binding = -0.5830 meV; its lower bound = -0.7167 meV
inconsistent: frozen X with relaxed XX gives 1.386 meV
correlated, 3 shells: E_X = 34.140 meV, B = 1.655 meV
correlated, 4 shells: E_X = 33.833 meV, B = 2.375 meV
correlated, 5 shells: E_X = 33.631 meV, B = 2.686 meV
correlated, 6 shells: E_X = 33.518 meV, B = 2.961 meV
correlated lower bound on B (6 shells) = -0.6535 meV
correlated minus SCF binding (6 shells) = 3.544 meV
second order, 6 shells: singles 0.005 meV, pairs 6.214 meV
weak-coupling B2 (3 shells): diagonalization 4.3897 meV
weak-coupling B2 (3 shells): formula 4.3882 meV
symmetric dot (hole = electron parameters), 5 shells:
  |frozen B| below 1e-8 meV, |SCF B| below 1e-6 meV: True
  inconsistent B = 1.259 meV, correlated B = 2.375 meV
  exciton: radial equation 55.832 meV
  exciton: 5 shells 56.107 meV, 8 shells 55.954 meV
vertical offset scan, 5 shells (binding in meV):
  0.0 nm: frozen -0.555, SCF -0.583, correlated 2.686, lower bound -0.652
  1.0 nm: frozen -2.114, SCF -2.351, correlated 0.869, lower bound -2.415
  2.0 nm: frozen -5.990, SCF -6.521, correlated -3.398, lower bound -6.673
  3.0 nm: frozen -10.618, SCF -11.146, correlated -8.092, lower bound -11.535
head-to-tail excitons: distance 20.0 nm, dipole arm 2.0 nm, ball 3.0 nm
  cross energy -0.1128 meV, dipole law -0.1116 meV
rough inputs: gap 1300 meV, Kane energy 25000 meV, vertical hole mass 0.35
vertical spacings: electron 505 meV, hole 97 meV
vertical pair excitation with in-plane orbitals unexcited, a small part of the neglected vertical effect: about 0.039 meV in B
neglected electron-hole exchange, for uncorrelated orbitals: about 0.27 meV
nonparabolic mass factor 1.23: B (5 shells) 2.686 -> 3.114 meV
thermal energy: 0.86 meV at 10 K, 25.9 meV at 300 K
top basis level above ground: electron 200 meV, hole 100 meV
done: every assertion held
```
